# The exciton replica in photoemission: valence dispersion and envelope intensity

## What symmetry fixes

An exciton of zero total momentum contains an electron at $\mathbf k$ only together with a vacancy in the valence band at the same $\mathbf k$. If photoemission removes that electron, the crystal keeps the vacancy alone. The crystal energy before emission does not depend on $\mathbf k$, and the energy left behind depends on $\mathbf k$ through the vacancy. The removal energy must therefore have the form

$$E(\mathbf k)=\text{constant}+\varepsilon_v(\mathbf k),$$

where $\varepsilon_v$ is the valence band. Energy conservation fixes the constant. Measured from the insulating ground state, the crystal has energy $E_X$ before emission and $-\varepsilon_v(\mathbf k)$ after it, so the difference is $E_X+\varepsilon_v(\mathbf k)$ and the constant is the exciton energy $E_X$. The conduction band can enter the shape of the signal through its intensity, but not through its dispersion.

Two derivations follow. The first uses the final states; the second follows the bound conduction electron in time and shows how its own dispersion cancels.

## Conventions

Let $|G\rangle$ be the insulating ground state, with energy $E_0$, a filled valence band and an empty conduction band. One spin species per band is kept. The operators $c_{\mathbf k}$ and $v_{\mathbf k}$ remove a conduction and a valence electron. Interactions are assumed to conserve the number of electrons in each band. The exciton is

$$|X\rangle=\sum_{\mathbf k}A_{\mathbf k}\,c^\dagger_{\mathbf k}v_{\mathbf k}|G\rangle,\qquad \sum_{\mathbf k}|A_{\mathbf k}|^2=1,\qquad H|X\rangle=(E_0+E_X)|X\rangle .$$

A photon of energy $E_{ph}$ ejects an electron of kinetic energy $E_{kin}$. With $\Phi$ the vacuum level on the scale of the band energies, the measured quantity is

$$E=E_{kin}+\Phi-E_{ph}.$$

The photoelectron is assumed not to interact with what it leaves behind (the sudden approximation). Its in-plane momentum, reduced to the first zone and corrected for the photon momentum, gives $\mathbf k$. The matrix element for emission from the conduction state is $M_{\mathbf k}$.

## First derivation: the final states

For a long, weak probe, the golden rule sums over all crystal states $|f\rangle$ that can remain. Energy conservation reads $E_0+E_X+E_{ph}=E_f+E_{kin}+\Phi$, or $E=E_0+E_X-E_f$. Hence

$$I(\mathbf k,E)\propto|M_{\mathbf k}|^2\sum_f|\langle f|c_{\mathbf k}|X\rangle|^2\,\delta(E-E_0-E_X+E_f).$$

To find $c_{\mathbf k}|X\rangle$, move $c_{\mathbf k}$ to the right:

$$c_{\mathbf k}c^\dagger_{\mathbf k'}v_{\mathbf k'}|G\rangle
=\delta_{\mathbf k\mathbf k'}v_{\mathbf k'}|G\rangle-c^\dagger_{\mathbf k'}c_{\mathbf k}v_{\mathbf k'}|G\rangle .$$

In the last term $c_{\mathbf k}v_{\mathbf k'}=-v_{\mathbf k'}c_{\mathbf k}$, and $c_{\mathbf k}|G\rangle=0$ because the conduction band is empty. That term vanishes, so

$$c_{\mathbf k}|X\rangle=A_{\mathbf k}\,v_{\mathbf k}|G\rangle .$$

The state $v_{\mathbf k}|G\rangle$ has no conduction electron and one vacancy in a single band. There is one such state for each crystal momentum. Since $H$ conserves both band occupations and crystal momentum, it cannot turn this state into another one, and the state is an eigenstate. Its energy defines the valence band:

$$H\,v_{\mathbf k}|G\rangle=[E_0-\varepsilon_v(\mathbf k)]\,v_{\mathbf k}|G\rangle .$$

This $\varepsilon_v$ includes the interaction with the rest of the filled band. The state has unit norm, so a single $f$ contributes, with $E_f=E_0-\varepsilon_v(\mathbf k)$:

$$\boxed{I(\mathbf k,E)\propto|M_{\mathbf k}|^2|A_{\mathbf k}|^2\,\delta\big(E-E_X-\varepsilon_v(\mathbf k)\big)}$$

For constant $M_{\mathbf k}$ the intensity follows $|A_{\mathbf k}|^2$. Summed over $\mathbf k$, the weights give one electron per exciton.

For a direct gap at $\mathbf k=0$, define the binding energy by $E_b=\varepsilon_c(0)-\varepsilon_v(0)-E_X$. The replica at $\mathbf k=0$ then lies at $\varepsilon_c(0)-E_b$, below the conduction edge. Away from that point it bends down with the valence band, while the conduction band bends up.

## Second derivation: the motion of the bound electron

Now start from the electron and ask why its energy does not follow $\varepsilon_c(\mathbf k)$. Introduce the hole operator $h^\dagger_{-\mathbf k}=v_{\mathbf k}$. For at most one electron and one hole, take

$$H=E_0+\sum_{\mathbf k}\varepsilon_c(\mathbf k)c^\dagger_{\mathbf k}c_{\mathbf k}-\sum_{\mathbf k}\varepsilon_v(\mathbf k)h^\dagger_{-\mathbf k}h_{-\mathbf k}
-\frac1N\sum_{\mathbf k\mathbf p\mathbf q}W(\mathbf q)\,c^\dagger_{\mathbf k+\mathbf q}c_{\mathbf k}\,h^\dagger_{\mathbf p-\mathbf q}h_{\mathbf p},$$

where $N$ is the number of cells and $W>0$ means attraction. Electron–hole exchange is left out here.

Acting on $c^\dagger_{\mathbf k'}h^\dagger_{-\mathbf k'}|G\rangle$, the attraction shifts $\mathbf k'$ to $\mathbf k'+\mathbf q$ in both factors. Collecting the coefficient of the pair at $\mathbf k$ in $H|X\rangle=(E_0+E_X)|X\rangle$ gives the pair equation

$$[\varepsilon_c(\mathbf k)-\varepsilon_v(\mathbf k)]A_{\mathbf k}-\frac1N\sum_{\mathbf q}W(\mathbf q)A_{\mathbf k-\mathbf q}=E_XA_{\mathbf k}.$$

Next take the commutator that drives $c_{\mathbf k}$. From $[c_{\mathbf k},c^\dagger_{\mathbf k'+\mathbf q}c_{\mathbf k'}]=\delta_{\mathbf k,\mathbf k'+\mathbf q}\,c_{\mathbf k'}$,

$$[c_{\mathbf k},H]=\varepsilon_c(\mathbf k)c_{\mathbf k}-\frac1N\sum_{\mathbf p\mathbf q}W(\mathbf q)\,c_{\mathbf k-\mathbf q}h^\dagger_{\mathbf p-\mathbf q}h_{\mathbf p}.$$

The hole energy has dropped out, since it commutes with $c_{\mathbf k}$. Let this act on $|X\rangle$. The pair $h^\dagger h$ commutes with $c_{\mathbf k-\mathbf q}$, and $c_{\mathbf k-\mathbf q}|X\rangle=A_{\mathbf k-\mathbf q}h^\dagger_{\mathbf q-\mathbf k}|G\rangle$. The factor $h_{\mathbf p}$ then requires $\mathbf p=\mathbf q-\mathbf k$, and $h^\dagger_{\mathbf p-\mathbf q}$ becomes $h^\dagger_{-\mathbf k}$. Therefore

$$[c_{\mathbf k},H]|X\rangle=\Big\{\varepsilon_c(\mathbf k)A_{\mathbf k}-\frac1N\sum_{\mathbf q}W(\mathbf q)A_{\mathbf k-\mathbf q}\Big\}h^\dagger_{-\mathbf k}|G\rangle .$$

By the pair equation the braces equal $[E_X+\varepsilon_v(\mathbf k)]A_{\mathbf k}$. The attraction thus cancels the conduction dispersion and puts the valence dispersion in its place:

$$[c_{\mathbf k},H]|X\rangle=E_{\mathbf k}\,c_{\mathbf k}|X\rangle,\qquad E_{\mathbf k}=E_X+\varepsilon_v(\mathbf k).$$

With $c_{\mathbf k}(t)=e^{iHt/\hbar}c_{\mathbf k}e^{-iHt/\hbar}$, the equation of motion is $i\hbar\,\partial_t c_{\mathbf k}(t)|X\rangle=E_{\mathbf k}c_{\mathbf k}(t)|X\rangle$. Its solution is $c_{\mathbf k}(t)|X\rangle=e^{-iE_{\mathbf k}t/\hbar}c_{\mathbf k}|X\rangle$.

Let the probe have field envelope $s(t)$. The free photoelectron and the photon contribute the phase $e^{i(E_{kin}+\Phi-E_{ph})t/\hbar}=e^{iEt/\hbar}$. First-order perturbation theory gives the emission probability

$$P(\mathbf k,E)=\frac{|M_{\mathbf k}|^2|A_{\mathbf k}|^2}{\hbar^2}\left|\int dt\,s(t)e^{i(E-E_{\mathbf k})t/\hbar}\right|^2 .$$

For a long pulse the squared integral tends to $2\pi\hbar\,\delta(E-E_{\mathbf k})\int|s|^2dt$, which is the first result.

For a Gaussian pulse whose intensity has full width $\tau$ at half maximum, $s\propto e^{-2\ln2\,t^2/\tau^2}$. The squared transform is proportional to $\exp[-(E-E_{\mathbf k})^2\tau^2/(4\ln2\,\hbar^2)]$. It falls to one half at $|E-E_{\mathbf k}|=2\ln2\,\hbar/\tau$, so the full energy width is $4\ln2\,\hbar/\tau$.

## What each derivation assumes

Both derivations need a dilute exciton, an empty conduction band in $|G\rangle$, and a photoelectron that leaves without further interaction. The first needs no explicit form of the attraction. Any interaction that conserves momentum and band occupations will do, provided $|X\rangle$ has the stated form. It does use a long probe.

The second specifies the attraction and uses the pair equation, but it treats a finite pulse and shows the cancellation term by term. It does not sum over final states: the valence energy arrives through the exciton's own equation. The Hamiltonian chosen does, however, already make each one-hole state an eigenstate with energy $E_0-\varepsilon_v(\mathbf k)$.

If the ground state contains virtual electron–hole pairs, $c_{\mathbf k}|G\rangle$ need not vanish. The one-line result then loses its basis, and weights can change or satellites appear.

A six-site ring gives a case with nothing left to approximation. The hoppings are $0.4$ eV (conduction) and $0.3$ eV (valence), and the conduction level is $3.0$ eV. The repulsion between bands is $1.2$ eV on a site and $0.5$ eV between neighbours; that between neighbouring valence electrons is $0.3$ eV. The exciton energy is $2.582$ eV. From the zone centre to the zone edge the valence energy falls from $1.2$ to $0$ eV, so the line falls from

$$2.582+1.200=3.782\ \text{eV}\quad\text{to}\quad 2.582+0=2.582\ \text{eV}.$$

The weights at these two momenta are $0.747$ and $0.003$. A test built the many-electron Hamiltonian from fermion operators, projected the removal spectrum on every one-hole eigenstate, and compared its weights with a separate solution of the pair equation. The largest difference was $4\times10^{-15}$, for the lowest exciton at zero momentum and at one unit of ring momentum.

## Excitons that carry momentum

For total momentum $\mathbf Q$, each pair is $c^\dagger_{\mathbf k}v_{\mathbf k-\mathbf Q}|G\rangle$. The steps of the first derivation now leave a vacancy at $\mathbf k-\mathbf Q$:

$$E=E_X(\mathbf Q)+\varepsilon_v(\mathbf k-\mathbf Q),\qquad I\propto|M_{\mathbf k}|^2|A_{\mathbf Q}(\mathbf k)|^2 .$$

One value of $\mathbf Q$ still gives a valence-shaped replica, displaced in momentum. A spread of $\mathbf Q$ superposes replicas with different displacements and energies, so the mean line need not follow the valence band.

To see this, take parabolic bands with masses $m_e$ and $m_h$, measure energies from the valence top, and set $M=m_e+m_h$, $\mu=m_em_h/M$. With $\mathbf p=\mathbf k-m_e\mathbf Q/M$, the electron momentum is $\mathbf p+m_e\mathbf Q/M$ and the hole momentum is $-\mathbf p+m_h\mathbf Q/M$. The cross terms in the kinetic energy cancel:

$$\frac{k^2}{2m_e}+\frac{|\mathbf k-\mathbf Q|^2}{2m_h}=\frac{p^2}{2\mu}+\frac{Q^2}{2M}.$$

The attraction depends on differences of $\mathbf p$, so $A_{\mathbf Q}(\mathbf k)\propto\varphi(\mathbf p)$, with $\varphi$ the envelope at rest, and $E_X(\mathbf Q)=E_X+\hbar^2Q^2/2M$. The line energy becomes

$$E=E_X+\frac{\hbar^2Q^2}{2M}-\frac{\hbar^2|\mathbf k-\mathbf Q|^2}{2m_h}
=E_X+\frac{\hbar^2k^2}{2m_e}-\frac{\hbar^2p^2}{2\mu}.$$

Let the excitons have a Boltzmann distribution $e^{-Q^2/q_T^2}$ with $q_T^2=2Mk_BT/\hbar^2$, and let $|\varphi|^2\propto e^{-p^2/s^2}$. At fixed $\mathbf k$ the weight is Gaussian in $\mathbf Q$. Setting the derivative of its exponent to zero gives the mean

$$\bar{\mathbf Q}=\frac{(m_e/M)q_T^2}{s^2+(m_e/M)^2q_T^2}\,\mathbf k,
\qquad \bar{\mathbf p}=g\,\mathbf k,\qquad g=\frac{s^2}{s^2+(m_e/M)^2q_T^2}.$$

The variance of $\mathbf p$ does not depend on $\mathbf k$. The mean line energy therefore moves by

$$\bar E(k)-\bar E(0)=\hbar^2k^2\left(\frac1{2m_e}-\frac{g^2}{2\mu}\right).$$

For cold excitons $g\to1$ and the bracket is $-1/2m_h$, the valence curvature. For hot ones $g\to0$ and it is $+1/2m_e$, the conduction curvature. Within this model the bend of the mean energy changes sign at $g^2=\mu/m_e=m_h/M$.

## The envelope in two dimensions

For a continuum of area $S$, write $A_{\mathbf k}=\varphi(\mathbf k)/\sqrt S$, with $\int d^2k\,|\varphi|^2/(2\pi)^2=1$. The unscreened attraction $-e^2/(4\pi\varepsilon_0\kappa r)$ is a useful limit. Insert $\psi\propto e^{-r/a}$ into the radial equation, where $\psi''+\psi'/r=(1/a^2-1/ar)\psi$. The $1/r$ terms cancel if $a=2\pi\varepsilon_0\kappa\hbar^2/(\mu e^2)$, and $E_b=\hbar^2/(2\mu a^2)$. The transform follows from $\int_0^\infty e^{-\lambda r}J_0(kr)dr=(\lambda^2+k^2)^{-1/2}$ by taking $-d/d\lambda$ at $\lambda=1/a$:

$$\varphi(k)\propto(1+k^2a^2)^{-3/2},\qquad I(k)\propto(1+k^2a^2)^{-3}.$$

A larger exciton gives a narrower replica. In a monolayer the sheet itself screens, and the Rytova–Keldysh attraction is

$$V(q)=-\frac{e^2}{2\varepsilon_0\,q(\kappa+r_0q)},$$

with $r_0$ the screening length. The envelope is then found numerically.

The intensity also yields a size. Since $\mathbf r\psi$ transforms into $i\nabla_{\mathbf k}\varphi$, Parseval's theorem gives

$$\langle r^2\rangle=\frac{\int d^2k\,|\nabla_{\mathbf k}\varphi|^2}{\int d^2k\,|\varphi|^2}.$$

For excitons at rest and constant matrix elements, $\varphi$ may be replaced by $\sqrt I$ if it has a constant phase and no nodes. Without that knowledge, intensity alone does not determine the phase.

## Numbers for a monolayer

Take $m_e=m_h=0.6\,m_0$, $r_0=4$ nm, $\kappa=2.7$ and $E_X=1.6$ eV. The binding energy is $321$ meV, so the gap is $1.6+0.321=1.921$ eV. With the same masses and $\kappa$ but no sheet screening, the binding energy would be $2240$ meV.

The intensity falls to half at $k=0.633$ nm$^{-1}$ from the valley centre. There the zero-momentum replica has moved by

$$-\frac{\hbar^2k^2}{2m_h}=-\frac{0.0381\times0.633^2}{0.6}\ \text{eV}=-25.4\ \text{meV}.$$

At $k=1.2$ nm$^{-1}$ the replica is at $1.509$ eV, the conduction band at $2.013$ eV, and the intensity is $12\%$ of its peak. The rms electron–hole distance from the intensity is $1.09$ nm, equal at this precision to the value from a real-space solution.

Thermal motion matters more than the smallness of $k_BT/E_b$ suggests. At the same $k=0.633$ nm$^{-1}$, the mean line shift is $-16.2$ meV at 100 K and $-4.7$ meV at 300 K; it vanishes near 430 K. A Gaussian envelope of the same half width would put the sign change near 350 K, so the shape of the envelope matters. The intensity there, relative to $k=0$, rises from $0.50$ to $0.55$ and $0.62$ at the two temperatures, so thermal broadening would make the exciton look smaller.

These parameters are rough values in the regime of monolayer MoSe$_2$ on hexagonal boron nitride, and the results are those of the model, not measurements. Within the model, the zero-momentum assumption fails clearly for a thermal exciton population at 300 K: the spread of exciton momenta reduces the downward shift of the mean energy at the half width from $25$ to $5$ meV. A 100 fs Gaussian probe has an energy width of $18$ meV, comparable to these shifts. The thermal line is also skewed, so its mean and its maximum move differently. At 300 K, with this probe, the maximum at the half width lies about $16$ meV above the maximum at $k=0$, although the mean lies $5$ meV below. A measured bend must therefore state which of the two was read. At $10^{11}$ cm$^{-2}$ in one valley and spin, the peak conduction occupation for excitons at rest, $n|\varphi(0)|^2$, is $0.018$; at $10^{12}$ cm$^{-2}$ it is $0.18$, and the dilute picture needs correction.

Constant matrix elements are also an approximation. A massive-Dirac estimate gives $1.3\%$ admixture of the other band-edge orbital at the half width, and changes the valence shift by just $0.3$ meV. But the admixed amplitude is $\sqrt{0.013}\approx0.11$. If both orbitals emit equally strongly, interference can change the intensity by about $2\times0.11$, or some $22\%$, with a sign that depends on direction around the valley. The dispersion is thus less sensitive to this mixing than the envelope read from the intensity. Trigonal warping, exciton exchange splitting and intervalley populations are not sized here. Neither is coupling to phonons, which in a real monolayer broadens the line, can add sidebands, and so affects where its maximum is read. Most of the values quoted here are in the numerical output below.

## Computed results

```
Ring: sites 6, t_c 0.4 eV, t_v 0.3 eV, conduction level 3.0 eV
Ring: U0 1.2 eV, U1 0.5 eV, V_vv 0.3 eV
Ring Q index 0: exciton energy 2.58207 eV
  weights by k index: 0.74730 0.11489 0.01000 0.00291 0.01000 0.11489
Ring Q index 1: exciton energy 2.75281 eV
  weights by k index: 0.51877 0.37987 0.03563 0.00603 0.00740 0.05230
Ring valence energies (eV): 1.200 0.900 0.300 0.000 0.300 0.900
Ring: largest weight difference 4.0e-15
Hydrogen test: binding 2.23958 eV, formula 2.23962 eV
Inputs: m_e 0.6 m0, m_h 0.6 m0, reduced mass 0.300 m0
Inputs: screening length 4.0 nm, kappa 2.7, E_X 1.6 eV
hbar^2/(2 m0) = 0.038100 eV nm^2
Binding energy = 321.38 meV; radial grid 321.38 meV
Basis shift, 18 to 28 Gaussians = 0.00081 meV
Band gap E_X + E_b = 1.9214 eV
Half width of intensity in k = 0.6330 1/nm
rms electron-hole distance: from intensity 1.0945 nm
rms electron-hole distance: from radial grid 1.0945 nm
k (1/nm), replica (eV), conduction band (eV), I/I(0); zero = valence top
  0.0  1.6000  1.9214  1.0000
  0.3  1.5943  1.9271  0.8479
  0.6  1.5771  1.9442  0.5340
  0.9  1.5486  1.9728  0.2704
  1.2  1.5086  2.0128  0.1203
Q=0 replica shift at half width = -25.44 meV
100 K: centroid shift at half width -16.20 meV, I/I(0) 0.5463
300 K: centroid shift at half width -4.74 meV, I/I(0) 0.6157
Temperature of zero centroid shift at half width = 429.6 K
Peak occupation, one valley and spin, 1e+11 cm^-2: 0.0183
Peak occupation, one valley and spin, 1e+12 cm^-2: 0.1834
Dirac orbital mixing at half width = 1.27 %
Dirac nonparabolic shift at half width = 0.328 meV
Energy FWHM of 100 fs Gaussian probe = 18.25 meV
Photon wavevector at 22 eV = 0.1115 1/nm
```
